## Limits and scaling of the bowl-to-cylinder bifurcation

### Model and dimensionless groups

A free isotropic disk has radius $R$, thickness $h$, Young's modulus $E$ and Poisson ratio $0\le\nu\le 1/2$. A film much thinner than $h$ exerts a fixed equi-biaxial force per length $f>0$. Curvature is positive when the film side is concave. The load is expressed by the linear Stoney curvature

$$k_0=\frac{6(1-\nu)f}{Eh^2}.$$

The deflection is assumed shallow with uniform principal curvatures $k_x,k_y$, so the Gaussian curvature is $K=k_xk_y$. Dimensional analysis alone permits $k_iR=F_i(k_0R,\,h/R,\,\nu)$. The energy reduces the number of groups.

The in-plane force resultants follow from an Airy function with $\nabla^4\phi=-EhK$ and $\phi=\phi'=0$ at the free edge:

$$\phi=-\frac{EhK}{64}(R^2-r^2)^2,\qquad U_s=\frac{1}{2Eh}\int(\nabla^2\phi)^2\,dA=\frac{\pi EhK^2R^6}{384}.$$

The $\nu$-dependent part of the stretching energy integrates to zero under these edge conditions. The film force is balanced by a uniform wafer strain, which does not couple to $K$.

With $D=Eh^3/[12(1-\nu^2)]$, the energy per area is, up to a constant,

$$u=\frac D2(k_x^2+k_y^2+2\nu k_xk_y)-D(1+\nu)k_0(k_x+k_y)+\frac{EhR^4}{384}k_x^2k_y^2 .$$

Define $\kappa_i=k_iR^2/h$, $\kappa_0=k_0R^2/h$, $s=(\kappa_x+\kappa_y)/2$ and $d=(\kappa_x-\kappa_y)/2$. Then

$$\frac{uR^4}{Dh^2}=(1+\nu)s^2+(1-\nu)d^2-2(1+\nu)\kappa_0s+\frac{1-\nu^2}{32}(s^2-d^2)^2 .$$

Hence $\kappa_i$ depends on $\kappa_0$ and $\nu$ alone.

### Where the bowl loses stability

For $d=0$, stationarity in $s=\kappa$ gives

$$\kappa_0=\kappa+\frac{1-\nu}{16}\kappa^3 .$$

The second derivative of the scaled energy in $d$ is $2(1-\nu)[1-(1+\nu)\kappa^2/16]$, while that in $s$ is positive. The bowl therefore loses stability at

$$k_c=\frac{4h}{R^2\sqrt{1+\nu}},\qquad k_{0c}=\frac{8h}{R^2(1+\nu)^{3/2}},\qquad \frac{k_cR^2}{2}=\frac{2h}{\sqrt{1+\nu}},$$

where the last quantity is the center-to-edge bow.

For $d\ne0$, stationarity in $d$ pins the Gaussian curvature at $s^2-d^2=16/(1+\nu)$. Stationarity in $s$ then gives $s=(1+\nu)\kappa_0/2$. With the load ratio $x=k_0/k_{0c}$,

$$k_{1,2}=k_c\left(x\pm\sqrt{x^2-1}\right),\qquad x\ge1 .$$

For $x>1$ the Hessian determinant in $(s,d)$ is $(1-\nu^2)d^2>0$, and the second derivative in $d$ is $(1-\nu^2)d^2/4>0$. This branch is a minimum in $s$ and $d$; rotating the principal axes costs no energy.

### Small and large loads

**Small $x$.** Iterating the cubic once gives

$$\frac{k}{k_0}=1-\frac{1-\nu}{16}\kappa_0^2+O(\kappa_0^4)=1-\frac{4(1-\nu)}{(1+\nu)^3}x^2+O(x^4).$$

**Near $x=1$.** For $x=1+\epsilon$ with $\epsilon>0$,

$$\frac{k_1-k_2}{2k_c}=\sqrt{2\epsilon}\left(1+\frac{\epsilon}{4}+O(\epsilon^2)\right).$$

**Large $x$.** Expanding the square root gives

$$\frac{k_1}{k_0}=(1+\nu)\left[1-\frac1{4x^2}+O(x^{-4})\right],\qquad \frac{k_2}{k_1}=\frac1{4x^2}+O(x^{-4}).$$

The shape tends to a cylinder. A convenient crossover is $x=\sqrt2$, where half the curvature difference equals $k_c$.

The linear and cubic terms of the bowl equation are equal at $\kappa=4/\sqrt{1-\nu}$. This is at or above the critical value $4/\sqrt{1+\nu}$, so for $\nu>0$ the bowl bifurcates before its cubic term dominates.

### Regimes of each parameter

At fixed values of the other parameters, $x$ scales as follows.

| Varied parameter | Load ratio | Bowl limit | Cylinder limit |
|---|---|---|---|
| film force $f$ | $x=f/f_c$ | small $f$ | large $f$ |
| radius $R$ | $x=(R/R_c)^2$ | small $R$ | large $R$ |
| thickness $h$ | $x=(h_c/h)^3$ | large $h$ | small $h$ |
| modulus $E$ | $x=E_c/E$ | large $E$ | small $E$ |

The subscript $c$ marks the value at $x=1$. In particular,

$$h_c=\left[\frac{3(1-\nu)(1+\nu)^{3/2}fR^2}{4E}\right]^{1/3}.$$

Substituting these ratios in the expansions gives the leading corrections. For thickness, the relative correction to $k$ varies as $h^{-6}$ in the bowl limit, and that to $k_1$ as $h^6$ in the cylinder limit.

At the ends of the Poisson range,

$$\frac{k_{0c}R^2}{h}=8\left(1-\frac{3\nu}{2}+O(\nu^2)\right),\qquad
\frac{k_{0c}R^2}{h}=8\left(\frac23\right)^{3/2}\left(1+\delta+O(\delta^2)\right),$$

with $\delta=1/2-\nu$ in the second form.

### Numbers for a thinned wafer with a gold film

Take a model semiconductor wafer of diameter 50 mm and thickness 100 μm, with assumed $E$ = 90 GPa and $\nu$ = 0.3. The gold film is assumed to be (001)-oriented, with an assumed tensile elastic strain of 0.1 %. Its biaxial modulus $C_{11}+C_{12}-2C_{12}^2/C_{11}$ is 79.4 GPa from compiled elastic constants (Blaschke), so its stress is 79.4 MPa.

The model gives $k_c$ = 0.561 m⁻¹, $k_{0c}$ = 0.864 m⁻¹ and a critical bow of 175 μm. The critical film force is 185 N/m, reached at a gold thickness of 2.33 μm.

| Gold thickness (μm) | $x$ | $k_0$ (m⁻¹) | Stable curvatures (m⁻¹) |
|---|---|---|---|
| 0.5 | 0.214 | 0.185 | 0.176 in both directions |
| 4 | 1.72 | 1.48 | 1.75 and 0.181 |

For the thinner film, the small-load formula gives 0.174 m⁻¹. With that film kept unchanged, thinning the wafer reaches the bifurcation at $h_c$ = 59.9 μm.